# Keller's reciprocity theorem for columnar two-phase films: two proofs

## A laminate, where everything is visible

Take a film made of flat layers that stand upright, with their normals along the in-plane axis $x$. A fraction $f$ has relative permittivity $\varepsilon_1$ and the rest has $\varepsilon_2$. Displacements $D$ are measured in units of $\varepsilon_0$, so $D=\varepsilon E$ with $\varepsilon$ relative.

Let the mean field point along $x$. The normal component of $D$ is continuous at each interface, so $D$ is uniform and $E=D/\varepsilon$ varies from layer to layer. Averaging $E$ gives

$$\varepsilon^*_{xx}=\frac{D}{\langle E\rangle}=\frac{1}{f/\varepsilon_1+(1-f)/\varepsilon_2}=\frac{\varepsilon_1\varepsilon_2}{f\varepsilon_2+(1-f)\varepsilon_1}.$$

Now interchange the two materials and apply the field along $y$, parallel to the layers. The tangential component of $E$ is continuous, so $E$ is uniform and $D$ varies. The fraction $f$ now has permittivity $\varepsilon_2$, and

$$\tilde\varepsilon^*_{yy}=f\varepsilon_2+(1-f)\varepsilon_1 .$$

The fraction cancels from the product: $\varepsilon^*_{xx}\,\tilde\varepsilon^*_{yy}=\varepsilon_1\varepsilon_2$. With $f=1/3$, $\varepsilon_1=20$ and $\varepsilon_2=3.9$, the two factors are 5.330 and 14.633, and their product is 78.00.

The uniform $D$ of the first problem has become the uniform $E$ of the second, turned through 90°. The varying field $E\propto1/\varepsilon$ has become the varying displacement. This exchange survives when the layers are replaced by columns of any cross-section.

## The statement and its setting

The columns run through the film along $z$, so the permittivity is $\varepsilon(x,y)$. It takes two positive scalar values and is periodic in the plane. Fields are quasi-static, the response is linear, there is no free charge, and the columns are long compared with the period. For an in-plane mean field, a solution independent of $z$ with $E_z=0$ then satisfies the three-dimensional equations, and the problem is two-dimensional.

Angle brackets denote the average over a cell. For a prescribed mean field $\mathbf e$, write

$$\mathbf E=\mathbf e+\nabla u,\qquad \mathbf D=\varepsilon\mathbf E,\qquad \langle\mathbf D\cdot\nabla v\rangle=0\ \text{ for every periodic } v. \tag{1}$$

Here $u$ is periodic; the usual potential is $-\mathbf e\cdot\mathbf r-u$. The last condition is $\nabla\cdot\mathbf D=0$ in a form that includes continuity of normal $\mathbf D$ at interfaces. A periodic $u$ exists because $\langle\varepsilon\nabla u\cdot\nabla v\rangle$ is an inner product on mean-zero periodic functions of finite energy, and a bounded linear functional, here $-\langle\varepsilon\mathbf e\cdot\nabla v\rangle$, is represented by an element of that space. It is unique: the difference $w$ of two solutions obeys $\langle\varepsilon\nabla w\cdot\nabla v\rangle=0$, and $v=w$ gives $\langle\varepsilon|\nabla w|^2\rangle=0$, so $\nabla w=0$.

Since (1) is linear in $\mathbf e$, the relation $\langle\mathbf D\rangle=\varepsilon^*\mathbf e$ defines a $2\times2$ matrix. For two mean fields $\mathbf e_1,\mathbf e_2$, condition (1) with $v=u_2$ gives

$$\mathbf e_2\cdot\varepsilon^*\mathbf e_1=\langle(\mathbf E_2-\nabla u_2)\cdot\mathbf D_1\rangle=\langle\varepsilon\,\mathbf E_2\cdot\mathbf E_1\rangle .$$

The right side is symmetric in the labels, so $\varepsilon^*$ is symmetric. For equal labels it is positive, so $\varepsilon^*$ is invertible.

Let a tilde mark the same pattern with the phases interchanged, and let $R(a,b)=(-b,a)$ be the rotation by 90°. The result to be proved is

$$\boxed{\ \tilde\varepsilon^*=\varepsilon_1\varepsilon_2\,R(\varepsilon^*)^{-1}R^{T}=\varepsilon_1\varepsilon_2\,\frac{\varepsilon^*}{\det\varepsilon^*}\ } \tag{2}$$

The second form follows by multiplying out the matrices. With $\varepsilon^*=\begin{pmatrix}a&b\\b&d\end{pmatrix}$,

$$R\,\frac{1}{ad-b^2}\begin{pmatrix}d&-b\\-b&a\end{pmatrix}R^T=\frac{1}{ad-b^2}\begin{pmatrix}a&b\\b&d\end{pmatrix},$$

because conjugation by $R$ exchanges the diagonal entries and reverses the sign of the off-diagonal ones.

If $x$ and $y$ are principal axes, $\det\varepsilon^*=\varepsilon^*_{xx}\varepsilon^*_{yy}$, and the $yy$ entry of (2) is Keller's theorem:

$$\varepsilon^*_{xx}(\varepsilon_1,\varepsilon_2)\;\varepsilon^*_{yy}(\varepsilon_2,\varepsilon_1)=\varepsilon_1\varepsilon_2. \tag{3}$$

A mirror line along $x$ or $y$ is enough to make them principal: reflection reverses the sign of $\varepsilon^*_{xy}$ but leaves the pattern, and hence $\varepsilon^*$, unchanged. For other perpendicular axes the same entry of (2) gives

$$\varepsilon^*_{xx}\tilde\varepsilon^*_{yy}=\frac{\varepsilon_1\varepsilon_2\,\varepsilon^*_{xx}\varepsilon^*_{yy}}{\varepsilon^*_{xx}\varepsilon^*_{yy}-\varepsilon^{*2}_{xy}}=\frac{\varepsilon_1\varepsilon_2}{1-\varepsilon^{*2}_{xy}/(\varepsilon^*_{xx}\varepsilon^*_{yy})}\ \ge\ \varepsilon_1\varepsilon_2 . \tag{4}$$

## First derivation: rotate the fields

For smooth fields in the plane, with $\operatorname{curl}\mathbf A=\partial_xA_y-\partial_yA_x$,

$$\operatorname{curl}(R\mathbf D)=\partial_xD_x+\partial_yD_y=\nabla\cdot\mathbf D,$$
$$\nabla\cdot(R\mathbf E)=-\partial_xE_y+\partial_yE_x=-\operatorname{curl}\mathbf E .$$

At an interface with normal $\mathbf n$ and tangent $\mathbf t=R\mathbf n$, we have $\mathbf t\cdot R\mathbf D=\mathbf n\cdot\mathbf D$ and $\mathbf n\cdot R\mathbf E=-\mathbf t\cdot\mathbf E$. The two continuity conditions therefore also trade places.

Fourier series cover both regions and interfaces at once. For wavevector $\mathbf k\neq0$, zero divergence means $\mathbf k\cdot\mathbf D_{\mathbf k}=0$, so $\mathbf D_{\mathbf k}$ is parallel to $R\mathbf k$. Then $R\mathbf D_{\mathbf k}$ is parallel to $RR\mathbf k=-\mathbf k$, which is the form of a gradient. Conversely, a gradient has $\mathbf E_{\mathbf k}$ parallel to $\mathbf k$, and $R\mathbf E_{\mathbf k}$ is perpendicular to $\mathbf k$.

Define new fields from the solution of (1):

$$\mathbf E'=R\mathbf D,\qquad \mathbf D'=\varepsilon_1\varepsilon_2\,R\mathbf E .$$

The first is a constant plus a periodic gradient; the second has zero divergence. Since $R\mathbf E=R\mathbf D/\varepsilon$,

$$\mathbf D'=\frac{\varepsilon_1\varepsilon_2}{\varepsilon}\,\mathbf E'. \tag{5}$$

Where $\varepsilon=\varepsilon_1$ the factor in (5) is $\varepsilon_2$, and where $\varepsilon=\varepsilon_2$ it is $\varepsilon_1$. It is the interchanged permittivity $\tilde\varepsilon$. So $\mathbf E'$ and $\mathbf D'$ solve the cell problem of the interchanged film, and by uniqueness they are its fields for the mean field $\langle\mathbf E'\rangle$.

The averages are $\langle\mathbf E'\rangle=R\varepsilon^*\mathbf e$ and $\langle\mathbf D'\rangle=\varepsilon_1\varepsilon_2R\mathbf e$. The definition $\langle\mathbf D'\rangle=\tilde\varepsilon^*\langle\mathbf E'\rangle$ becomes

$$\varepsilon_1\varepsilon_2R\,\mathbf e=\tilde\varepsilon^*R\,\varepsilon^*\mathbf e\quad\text{for every }\mathbf e .$$

Multiplying the matrices on the right by $(\varepsilon^*)^{-1}R^{T}$, with $RR^T=1$, gives (2).

This proof also supplies the local field. On principal axes, a unit mean field along $x$ gives $\langle\mathbf D\rangle=\varepsilon^*_{xx}\hat{\mathbf x}$, and $R\hat{\mathbf x}=\hat{\mathbf y}$. Hence $R\mathbf D/\varepsilon^*_{xx}$ is, point by point, the electric field of the interchanged film under a unit mean field along $y$.

## Second derivation: compare two energy minima

This route needs no identification of the solution fields. It rests on two minimum principles.

**Potentials.** Add $\nabla v$ to the solution $\mathbf E$:

$$\langle\varepsilon|\mathbf E+\nabla v|^2\rangle=\langle\varepsilon|\mathbf E|^2\rangle+2\langle\mathbf D\cdot\nabla v\rangle+\langle\varepsilon|\nabla v|^2\rangle .$$

The middle term vanishes by (1), and the last is not negative. Since $\langle\varepsilon|\mathbf E|^2\rangle=\mathbf e\cdot\varepsilon^*\mathbf e$,

$$\mathbf e\cdot\varepsilon^*\mathbf e=\min_u\langle\varepsilon|\mathbf e+\nabla u|^2\rangle. \tag{6}$$

**Displacements.** Prescribe the mean displacement $\mathbf d$, and let $\mathbf F$ be any periodic field with zero divergence and $\langle\mathbf F\rangle=\mathbf d$. Let $\mathbf D=\varepsilon\mathbf E$ be the solution with $\mathbf e=(\varepsilon^*)^{-1}\mathbf d$, so that $\langle\mathbf D\rangle=\mathbf d$, and write $\mathbf F=\mathbf D+\mathbf G$. Then

$$\langle|\mathbf F|^2/\varepsilon\rangle=\langle\mathbf D\cdot\mathbf E\rangle+2\langle\mathbf G\cdot\mathbf E\rangle+\langle|\mathbf G|^2/\varepsilon\rangle .$$

The cross term is $2\langle\mathbf G\rangle\cdot\mathbf e+2\langle\mathbf G\cdot\nabla u\rangle$. The first part is zero because $\mathbf G$ has zero mean, the second because it has zero divergence. The first term on the right is $\mathbf d\cdot\mathbf e$. Therefore

$$\mathbf d\cdot(\varepsilon^*)^{-1}\mathbf d=\min_{\mathbf F}\langle|\mathbf F|^2/\varepsilon\rangle. \tag{7}$$

**The plane.** By the Fourier argument above, every admissible $\mathbf F$ can be written $\mathbf F=R(\mathbf g+\nabla\psi)$, with $\psi$ periodic and $\mathbf d=R\mathbf g$. A rotation preserves length, and $1/\varepsilon=\tilde\varepsilon/(\varepsilon_1\varepsilon_2)$. Equation (7) becomes

$$(R\mathbf g)\cdot(\varepsilon^*)^{-1}R\mathbf g=\frac{1}{\varepsilon_1\varepsilon_2}\min_\psi\langle\tilde\varepsilon\,|\mathbf g+\nabla\psi|^2\rangle=\frac{\mathbf g\cdot\tilde\varepsilon^*\mathbf g}{\varepsilon_1\varepsilon_2}.$$

The last step is (6) for the interchanged film. Both sides are quadratic forms of symmetric matrices and agree for every $\mathbf g$, so $\tilde\varepsilon^*=\varepsilon_1\varepsilon_2R^T(\varepsilon^*)^{-1}R$. Because $R^T=-R$, the two signs cancel and this is (2).

## What each proof assumes

Both proofs use a plane geometry, a local linear scalar response and the identity $\tilde\varepsilon=\varepsilon_1\varepsilon_2/\varepsilon$. They differ in the rest.

The rotation proof needs unique solvability, not a minimum. It therefore extends to lossy phases with complex permittivities, provided a common factor $e^{i\theta}$ gives both a positive real part. Uniqueness then follows from the real part of $e^{i\theta}\langle\varepsilon|\nabla w|^2\rangle=0$, and existence from the same positivity (the Lax–Milgram theorem).

The energy proof, as given, needs real positive permittivities. In return it controls approximate solutions. No trial potential in (6) can underestimate a diagonal component. If $U_x\ge\varepsilon^*_{xx}$ and $\tilde U_y\ge\tilde\varepsilon^*_{yy}$ are two such estimates on principal axes, (3) gives

$$\frac{\varepsilon_1\varepsilon_2}{\tilde U_y}\le\varepsilon^*_{xx}\le U_x. \tag{8}$$

An upper bound for the interchanged film is thus a lower bound for the original one.

Relation (5) also shows what a third material does. The dual of a region with permittivity $\varepsilon_3$ has $\varepsilon_1\varepsilon_2/\varepsilon_3$. If the third region is left unchanged while the other two are interchanged, the proofs still hold when $\varepsilon_3=\sqrt{\varepsilon_1\varepsilon_2}$. By (6), raising $\varepsilon_3$ above this value cannot lower either factor in (3), so the product cannot fall below $\varepsilon_1\varepsilon_2$.

A second solvable case is the checkerboard of equal squares. Interchange only translates it, so $\tilde\varepsilon^*=\varepsilon^*$, and its fourfold symmetry makes $\varepsilon^*$ a multiple of the unit matrix. Equation (3) gives $\varepsilon^*=\sqrt{\varepsilon_1\varepsilon_2}$, which is 8.832 for the permittivities used here. Direct finite-element values are 8.866 with 96 elements per cell side and 8.848 with 192: above the result by 0.38% and 0.18%, and approaching it.

## A hafnium silicate film

Consider a phase-separated hafnium silicate with HfO$_2$-like columns, of rough permittivity 20, in SiO$_2$ of permittivity 3.9. Each column measures 5 nm along $x$ and 3 nm along $y$ and is centred in a 6 nm square cell, so $f=15/36=0.417$. The cell has mirror lines along both axes, and (3) applies with $\varepsilon_1\varepsilon_2=20\times3.9=78.0$.

Equation (1) was solved by finite elements separately for the original and interchanged films, without using duality. With 192 elements per side,

$$\varepsilon^*_{xx}=8.2793,\quad\tilde\varepsilon^*_{yy}=9.4222,\quad \frac{8.2793\times9.4222}{78}=1.0001 .$$

The excess over 1 falls from $9.6\times10^{-4}$ to $3.3\times10^{-4}$ and $1.1\times10^{-4}$ as the number of elements per side goes from 48 to 96 and 192. It is positive, as it must be for a product of two upper bounds. The pointwise statement was tested too: the rotated displacement differs from the independently computed dual field by 1.14% on the coarsest grid and 0.38% on the finest, as a root-mean-square fraction of that field.

Once the theorem is accepted, (8) gives $78/9.4222=8.2783\le\varepsilon^*_{xx}\le8.2793$. To the accuracy that the inputs deserve, $\varepsilon^*_{xx}=8.3$, or 73 pF/m.

The other pair is $\varepsilon^*_{yy}=6.2925$ and $\tilde\varepsilon^*_{xx}=12.396$, again with product 78.0. The ratio of the $x$ to the $y$ value is 1.316 in both films. This is the second form of (2): interchange multiplies the whole tensor by one number and leaves its axes and anisotropy ratio unchanged.

To see the axis condition at work, divide the cell into $6\times6$ blocks labelled $i,j=0,\dots,5$. Fill those with $(i-j)\bmod 6\in\{0,1,2\}$, and also block $(0,3)$, with the high-permittivity phase. This staircase band runs obliquely to $x$ and $y$. With 192 elements per side the computed components are $\varepsilon^*_{xx}=\varepsilon^*_{yy}=9.4425$ and $\varepsilon^*_{xy}=2.0430$; grid refinement lowers them by about 0.002 and 0.0005. Equation (4) predicts a product of

$$\frac{78}{1-2.0430^2/9.4425^2}=1.049\times78 ,$$

and the direct calculation on this grid gives $1.0495\times78$, the small excess being grid error. Applying (3) on these axes would be wrong by 5%.

The component normal to the film follows another law. A uniform field along $z$ is tangential to every column wall and solves the equations, so $\varepsilon_{zz}=f\varepsilon_1+(1-f)\varepsilon_2=10.61$. Its product with the interchanged value is

$$[f\varepsilon_1+(1-f)\varepsilon_2][f\varepsilon_2+(1-f)\varepsilon_1]=\varepsilon_1\varepsilon_2+f(1-f)(\varepsilon_1-\varepsilon_2)^2,$$

here 141 instead of 78. For a 4 nm film between plane electrodes, $\varepsilon_{zz}$ sets the equivalent oxide thickness, $4\times3.9/10.61=1.47$ nm. The in-plane tensor matters for lateral fringe fields.

## Finite thickness and other departures

A 4 nm film is thinner than its 6 nm period, so the assumption of long columns is poor. Put SiO$_2$ of permittivity $\varepsilon_o=3.9$ above and below a film of thickness $h$, in a periodic cell of total height $H$. Let $\varepsilon_{\rm cell}$ be the in-plane permittivity of this whole cell, and define the film's value by the excess over the oxide, $\varepsilon_{\rm film}=[H\varepsilon_{\rm cell}-(H-h)\varepsilon_o]/h$. For unit mean field along $x$, dropping the $z$ component of the field and minimizing each slice separately can only lower the energy:

$$H\varepsilon_{\rm cell}\ \ge\ h\,\varepsilon^*_{xx}+(H-h)\varepsilon_o\quad\Rightarrow\quad\varepsilon_{\rm film}\ge\varepsilon^*_{xx}.$$

The same holds for the interchanged film along $y$, so the product can only rise. With 8 nm of oxide between repeated films, the two factors rise by about 3.5% each and the product by about 7%, relative to long columns on the same in-plane grid. At $h=16$ nm the rise is 1.7 to 1.8%, depending on the grid, about a quarter as large, which is consistent with a correction confined to the two faces.

Real phase-separated films are irregular, their columns need not reach both faces, and their walls may be mixed. Films only a few nanometres thick may instead separate into layers parallel to the substrate or into isolated grains, and the theorem does not cover those. Bulk permittivities are also only a rough description of a 1 nm oxide gap. The sizes here are chosen for illustration. A 0.5 nm rim inside each column wall with permittivity 11.95, kept fixed under interchange, raises the product by 13%. A rim at $\sqrt{78}=8.83$ changes it by 0.02%, within the grid error. Dielectric anisotropy of the high-permittivity phase (the columns in the original film, the matrix in the interchanged one), with 22 along one in-plane axis and 18 along the other, changes the product by −1.6% if the larger value lies along $x$ and by +0.5% if it lies along $y$. Of the departures sized here, the mixed rim and the finite thickness are the largest. These figures do not cover a film lying directly against a metal gate, which would screen the lateral field.

As an example of a lateral field, take 1 V across 18 nm, three whole cells, with electrodes on mirror planes. Those planes are equipotentials of the periodic solution, so the electrodes do not disturb it. The mean field is 0.56 MV/cm. For long columns, and averaged over 0.5 nm patches, the local field peaks at 1.6 MV/cm in the oxide and 0.4 MV/cm in the columns, below rough breakdown fields of 10 and 4 MV/cm. These peaks depend on the patch size, because at the sharp column corners the continuum field diverges weakly, as $r^{-0.22}$ for this contrast; patches of 0.03 nm, already below atomic size, give about 2.0 and 0.55 MV/cm.

A rough leakage of 0.01 A/cm² at 1 MV/cm, taken to include tunnelling, corresponds to an effective conductivity of $10^{-6}$ S/m at that field. If the film is treated as a uniform medium with this conductivity, leakage alone contributes about $2\times10^{-6}$ to the loss tangent at 1 GHz, and this contribution reaches 1 near 2 kHz. Well below that frequency conduction, not the real permittivities, would govern such a film. The estimate leaves out dielectric loss and any difference in conductivity between the two phases. Leakage is also strongly nonlinear in field and depends on path length and direction, so the small-signal lateral conductivity, and with it the crossover frequency, can differ by orders of magnitude. Warming by 60 K, at a rough $10^{-4}$ per K for the columns, shifts $\varepsilon_1\varepsilon_2$ by 0.6%; the theorem then holds with the warm values. The numerical output lists these results in full.

## Computed values

```
Phase permittivities: column 20.0, matrix 3.9
Cell 6 x 6 nm, column 5 x 3 nm, area fraction 0.4167
Product of phase permittivities: 78.00
Grid 48: eps_xx 8.2826, interchanged eps_yy 9.4263, product/(e1 e2) 1.00096
Grid 48: rms mismatch of rotated D and dual E 1.14 %
Grid 96: eps_xx 8.2801, interchanged eps_yy 9.4232, product/(e1 e2) 1.00033
Grid 96: rms mismatch of rotated D and dual E 0.66 %
Grid 192: eps_xx 8.2793, interchanged eps_yy 9.4222, product/(e1 e2) 1.00011
Grid 192: rms mismatch of rotated D and dual E 0.38 %
Bounds on eps_xx: 8.2783 to 8.2793
eps_xx extrapolated in grid: 8.2788
eps_xx as absolute permittivity: 73.31 pF/m
eps_yy 6.2925, interchanged eps_xx 12.3963, product/(e1 e2) 1.00006
Oblique pattern: xx 9.4425, yy 9.4425, xy 2.0430
Oblique interchanged: xx 8.6695, yy 8.6695, xy 1.8759
Oblique predicted: xx 8.6662, yy 8.6662, xy 1.8750
Oblique xx*yy product/(e1 e2): 1.0495, predicted factor 1.0491
Laminate (1/3 high): across 5.3303, interchanged along 14.6333
Checkerboard: grid 96 8.8656, grid 192 8.8480, sqrt(e1 e2) 8.8318
Normal component eps_zz: 10.6083
Equivalent oxide thickness of 4 nm film: 1.471 nm
Film 4 nm: eps_xx raised 3.38 %, interchanged eps_yy raised 3.68 %
Film 4 nm: product raised 7.19 %
Film 16 nm: product raised 1.79 %
Rim 0.5 nm, permittivity 11.95: product changed +13.38 %
Rim 0.5 nm, permittivity 8.83: product changed -0.02 %
Column anisotropy 10 %, larger along x: product changed -1.63 %
Column anisotropy 10 %, larger along y: product changed +0.54 %
Applied field (1 V over 18 nm): 0.556 MV/cm
Peak 0.5 nm patch field: matrix 1.57 MV/cm, column 0.38 MV/cm
Rough breakdown fields: matrix 10 MV/cm, column 4 MV/cm
Rough leakage input: 0.01 A/cm2 at 1 MV/cm
Leakage loss tangent at 1 GHz: 2.17e-06
Frequency where loss tangent is 1: 2171 Hz
Warming 60 K at 1e-04 per K: e1 e2 shifts 0.60 %
Warm product/(warm e1 e2), grid 96: 1.00033
```
